\section*{Why DMET is not variational: a six-site Hubbard ring}

\section*{Question}

Six electrons sit on a ring of six sites with hopping $t=0.1$ hartree and on-site repulsion $U=0.4$ hartree. Exact diagonalisation gives $-0.366871$ hartree. One-site density matrix embedding theory (DMET) with an interacting bath gives me $-0.387563$ hartree, which is lower. Every cluster is solved exactly and the electron number is right, so I expected an upper bound. Is this a bug, or is DMET not variational?

\section*{Answer}

It is not a bug. Each cluster wave function obeys the variational bound, but the DMET energy is not the expectation value of $H$ in any of them. It is computed from density matrices stitched together from six different wave functions, and no six-electron state has those density matrices. For this ring the DMET side of the calculation can be done in closed form; the exact energies at finite $U$ are numerical.

\subsection*{What the variational principle bounds}

In Hartree atomic units, with $L=6$ periodic sites, $N_\uparrow=N_\downarrow=3$, $U>0$ and equal treatment of both spins,
\begin{equation}
H=\sum_{pr\sigma}h_{pr}c^\dagger_{p\sigma}c_{r\sigma}+U\sum_p n_{p\uparrow}n_{p\downarrow},
\end{equation}
where $h_{pr}=-t$ for neighbours and zero otherwise. Define $\gamma_{pr}=\langle c^\dagger_{p\uparrow}c_{r\uparrow}\rangle$ and $P_{pq,rs}=\langle c^\dagger_{p\uparrow}c^\dagger_{q\downarrow}c_{s\downarrow}c_{r\uparrow}\rangle$. Then
\begin{equation}
E[\gamma,P]=2\sum_{pr}h_{pr}\gamma_{pr}+U\sum_pP_{pp,pp}.
\end{equation}
If $\gamma$ and $P$ come from one pure or mixed $N$-electron state, which is what $N$-representable means, then $E=\langle H\rangle\ge E_0$. DMET has one state $\Psi^x$ per fragment $x$ and uses the democratic rule
\begin{equation}
\tilde\gamma_{pr}=\tfrac12(\gamma^p+\gamma^r)_{pr},\qquad
\tilde P_{pq,rs}=\tfrac14(P^p+P^q+P^r+P^s)_{pq,rs}.
\end{equation}
The weights depend on the indices, so this is not a convex mixture of states and the bound is not inherited. Conversely, $E[\tilde\gamma,\tilde P]<E_0$ proves that the pair is not representable.

\subsection*{Bath, core and cluster}

The orbitals are plane waves $|m\rangle$ with amplitudes $e^{i\pi mj/3}/\sqrt6$ and energies $-2t\cos(\pi m/3)$. The occupied ones are $m=0,\pm1$ with energies $-2t,-t,-t$, and the empty ones are $m=\pm2,3$ with $t,t,2t$. The occupied projector is $D_{0j}=[1+2\cos(\pi j/3)]/6$, so row 0 is $(\frac12,\frac13,0,-\frac16,0,\frac13)$, and $Q=1-D$. A spin-independent, translation-invariant correlation potential on one-site fragments is a constant. It leaves $D$ unchanged, so the one-shot result is also the self-consistent one.

Let $f$ be the unit vector on site $x$. Idempotency gives $\sum_{j\ne x}D_{jx}^2=D_{xx}-D_{xx}^2=\frac14$, so the normalised bath orbital is $b_j=2D_{jx}$ for $j\ne x$. For $x=0$ it is $(\frac23,0,-\frac13,0,\frac23)$ on sites 1 to 5. Since $Df=\frac12(f+b)$,
\begin{equation}
o=\sqrt2\,Df=\frac{f+b}{\sqrt2},\qquad v=\sqrt2\,Qf=\frac{f-b}{\sqrt2}
\end{equation}
are a normalised occupied and a normalised empty orbital. The core projector $C=D-oo^T$ annihilates $o$ and $v$, and hence $f$ and $b$. The hopping elements are $h_{fb}=-t(\frac23+\frac23)\equiv-V$ with $V=4t/3$, and $h_{bb}=0$ because $b$ lives on sites 1, 3, 5, no two of which are neighbours.

With the interacting bath (IB), $H$ is projected on the four states $|a_\uparrow a'_\downarrow\,\mathrm{core}\rangle$ with $a,a'\in\{f,b\}$. As $f_jb_j=0$ on every site, only on-site repulsions survive: $U$ on $f$ and $U_b=U\sum_jb_j^4=U(16+16+1)/81=11U/27$ on $b$. The core density per spin is $C_{jj}=\frac12-\frac12b_j^2$ for $j\neq x$, which shifts the bath level by $\epsilon_b=U\sum_jb_j^2C_{jj}=(U-U_b)/2$. With a term $-\mu n_f$ added, the diagonal energies are $U-2\mu$ for $ff$, $U_b+2\epsilon_b=U$ for $bb$, and $\epsilon_b-\mu$ for $fb$ and $bf$. At $\mu=0$ the problem is symmetric under $f\leftrightarrow b$, which gives the required $\langle n_f\rangle=1$, and the ionic states lie $U-\epsilon_b=(U+U_b)/2$ above the covalent ones. With the non-interacting bath (NIB), $U_b=\epsilon_b=0$, the energies are $U-2\mu$, $0$, $-\mu$, symmetry needs $\mu=U/2$, and the gap is $U/2$. In both cases the gap is
\begin{equation}
\bar U=\alpha U,\qquad \alpha_{\rm IB}=\tfrac12\left(1+\tfrac{11}{27}\right)=\tfrac{19}{27},\qquad \alpha_{\rm NIB}=\tfrac12 .
\end{equation}

Measure energies from the midpoint of the gap. The states $I=(ff+bb)/\sqrt2$ at $+\bar U/2$ and $S=(fb+bf)/\sqrt2$ at $-\bar U/2$ are coupled by four hops of $-V$ times the normalisation $\frac12$, that is by $-2V$. Expanding the products gives $oo=(I+S)/\sqrt2$ and $vv=(I-S)/\sqrt2$, with diagonal elements $-2V$ and $+2V$ and off-diagonal element $\bar U/2$. For $\phi=c\,oo-s\,vv$ with $c=\cos\theta$, $s=\sin\theta$, the energy is $-2V\cos2\theta-\frac{\bar U}{2}\sin2\theta$, whose minimum is $-R$ with
\begin{equation}
R=\sqrt{\bar U^2/4+4V^2},\qquad \cos2\theta=\frac{2V}{R},\qquad \sin2\theta=\frac{\bar U}{2R}.
\end{equation}
The other two states lie at $\pm\bar U/2$, above $-R$. The cluster density matrix is $\gamma_{\rm emb}=c^2P_o+s^2P_v$ with $P_o=oo^T$, $P_v=vv^T$, so $\gamma_{fb}=(c^2-s^2)/2=V/R$. The $ff$ amplitude is $(c-s)/2$, so the double occupancy is $d=(1-\sin2\theta)/4$.

\subsection*{Two different energies}

For IB the state $oo$ with the core is the Hartree--Fock determinant, with $E_{\rm HF}=2(-4t)+6U/4$, and it sits at $-2V$ on the scale above. Hence $\langle\Psi^x|H|\Psi^x\rangle=E_{\rm HF}+2V-R$. This is variational, but it correlates one pair only.

For the democratic energy, the symmetry of $h$ turns the first term into $2\sum_{p,r}h_{pr}\gamma^p_{pr}$. The core has no amplitude on $p$, so $\gamma^p_{pr}=\gamma_{fb}b_r$ for $r\ne p$, and $\sum_rh_{pr}b_r=-V$. Per site,
\begin{equation}
e=-\frac{2V^2}{R}+Ud=\frac U4-V\cos2\theta-\frac U4\sin2\theta .
\end{equation}
This is stationary at $\tan2\theta=U/4V$, whereas the cluster fixes $\tan2\theta=\bar U/4V$. For $\alpha\neq1$ the reported energy is not even stationary in its own parameter. For two sites joined by hopping $V$ the bath is the other site and there is no core, so the interacting bath has $U_b=U$, $\epsilon_b=0$, $\alpha=1$, and $e=U/4-R/2$ is the exact energy per site.

\subsection*{Weak and strong coupling}

For small $U$, $1/R\approx(1-\bar U^2/32V^2)/2V$. Inserting this in $e=U/4-2V^2/R-U\bar U/8R$ gives
\begin{equation}
e\approx-V+\frac U4+\frac{\bar U^2}{32V}-\frac{U\bar U}{16V}=-V+\frac U4-\frac{\alpha(2-\alpha)}{32V}U^2 .
\end{equation}
With $32V=128t/3$ the coefficient of $-U^2/t$ is $\frac{19\cdot35}{729}\cdot\frac3{128}=\frac{665}{31104}=0.021380$ for IB and $\frac34\cdot\frac{3}{128}=\frac9{512}=0.017578$ for NIB.

The exact energy has the same first two terms, $E_{\rm HF}/6$. In second order, single excitations are forbidden by momentum conservation, and each double excitation, with transfer $q$ for spin up and $-q$ for spin down, has matrix element of size $U/L$. The particle--hole energies are $\{2t\}$ for $q=\pm1$ ($\pm1\to\pm2$), $\{3t,3t\}$ for $q=\pm2$ ($0\to\pm2$, $\pm1\to3$) and $\{4t,2t,2t\}$ for $q=3$ ($0\to3$, $\pm1\to\mp2$). Therefore
\begin{equation}
t\sum\frac1\Delta=2\cdot\frac14+2\cdot\frac46+\left(\frac18+\frac46+\frac44\right)=\frac{29}8,
\end{equation}
and dividing by $L^2$ for the squared element and by $L$ per site gives $29/1728=0.016782$. Both DMET coefficients are larger, so both variants lie below $E_0$ for all sufficiently small $U$.

For large $U$, $1/R\approx(2/\bar U)(1-8V^2/\bar U^2)$, so the kinetic part is $-4V^2/\bar U$, $d\approx2V^2/\bar U^2$, and
\begin{equation}
e\to-\frac{2V^2}{U}\,\frac{2\alpha-1}{\alpha^2}.
\end{equation}
For IB this is $-\frac{32}9\cdot\frac{297}{361}=-\frac{1056}{361}=-2.925208$ in units of $t^2/U$, and for NIB it vanishes. In the exact problem a singlet on a bond couples by $-2t$ to an ionic state at $U$ and gains $-4t^2/U$, while a triplet cannot hop. The singlet projector is $\frac14-\mathbf S_i\cdot\mathbf S_j$, so $H_{\rm eff}=J\sum(\mathbf S_i\cdot\mathbf S_{i+1}-\frac14)$ with $J=4t^2/U$. Diagonalising the six-spin ring gives $-2.802776\,J$, so $e\to4(-2.802776/6-\frac14)=-2.868517$. IB is again below and NIB is far above. Between the limits the evidence is numerical: IB is below the exact energy at all seven values of $U/t$ tried from 0.5 to 32, and NIB crosses from below to above at $U/t=2.5225$. The sign of the error depends on the variant and on $U$.

\subsection*{Where representability fails}

The simplest check is the spectrum of $\tilde\gamma$, and here it reveals nothing. The diagonal is $\frac12$ and the off-diagonal part is $2\gamma_{fb}D_{pr}$, so $\tilde\gamma=\frac12+(c^2-s^2)(D-\frac12)$. With $1=D+Q$ this is
\begin{equation}
\tilde\gamma=c^2D+s^2Q=D+s^2(Q-D),
\end{equation}
which is the one-body matrix of a mixture of the determinants $D$ and $Q$ with weights $c^2$ and $s^2$.

The two-body matrix is at fault. For one spin, $\langle a\,\mathrm{core}|c^\dagger_pc_r|a'\,\mathrm{core}\rangle=a_pa'_r+\delta_{aa'}C_{pr}$. Multiplying the two spin factors and summing with $\phi$ gives $P^x=\phi\phi^T+\gamma_{\rm emb}\otimes C+C\otimes\gamma_{\rm emb}+C\otimes C$, with $\phi$ read as a vector on the pair index. Subtracting $D\otimes D$ with $D=C+P_o$, and using $\gamma_{\rm emb}=P_o+s^2(P_v-P_o)$,
\begin{equation}
\delta^x=P^x-D\otimes D=\phi\phi^T-(oo)(oo)^T+s^2\left[(P_v-P_o)\otimes C+C\otimes(P_v-P_o)\right].
\end{equation}
From the definitions of $o$ and $v$ and $\sum_xff^T=1$ follow $\sum_xP_o=2D$, $\sum_xP_v=2Q$ and $\sum_xov^T=2DQ=0$.

The first violated condition is the contraction $\sum_qP_{pq,rq}=N_\downarrow\gamma_{pr}$. For $\tilde P_{pq,rq}$ the weights are $\frac14$ on $p$, $\frac14$ on $r$ and $\frac12$ on $q$. The first two give $\frac14\cdot3(\gamma^p+\gamma^r)=\frac32\tilde\gamma$, because each $\Psi^x$ obeys the rule. In the third, $D\otimes D$ gives $3D$. The bracket in $\delta^x$ drops out at $q=x$, since $C_{xx}=0$ and $(P_v-P_o)_{xx}=\frac12-\frac12$. With $\phi_{px}=(c\,o-s\,v)_p/\sqrt2$ the rest is $\frac12\sum_x[(c^2-1)P_o+s^2P_v-cs(ov^T+vo^T)]=s^2(Q-D)$. Hence
\begin{equation}
\sum_q\tilde P_{pq,rq}-3\tilde\gamma_{pr}=\left[-\tfrac32\tilde\gamma+\tfrac32D+\tfrac12s^2(Q-D)\right]_{pr}=s^2(D-Q)_{pr}.
\end{equation}
The defect is traceless, so $\operatorname{Tr}\tilde P=9$ and a check of the trace misses it.

The second is positivity. For any state $y^\dagger Py=\langle A^\dagger A\rangle\ge0$ with $A=\sum y_{rs}c_{s\downarrow}c_{r\uparrow}$. The democratic weights are the projector $E=ff^T$ acting on each index, so
\begin{equation}
\tilde P=D\otimes D+\tfrac14\sum_x\{E\otimes1+1\otimes E,\ \delta^x\},
\end{equation}
with $Eo=Ev=f/\sqrt2=(o+v)/2$ and $EC=0$. For the bracket, $E(P_v-P_o)=\frac12(o+v)(v-o)^T$, which plus its transpose is $P_v-P_o$, so the bracket enters with factor $\frac14s^2$. With $w=ov+vo$, the operator $E\otimes1+1\otimes E$ maps $oo\to oo+w/2$, $vv\to vv+w/2$ and $\phi\to\phi+\frac12(c-s)w$. The $\phi\phi^T$ term becomes $\frac12\phi\phi^T+\frac18(c-s)(w\phi^T+\phi w^T)$.

Take plane-wave pairs of total momentum 4, with $m=4$ the same as $-2$: $y_1=|2,2\rangle$ and $y_2=\frac12(|4,0\rangle+|3,1\rangle+|0,4\rangle+|1,3\rangle)$. Every pair contains an empty orbital, so $D\otimes D$ and the vector $oo$ drop out, and with it every term from $(oo)(oo)^T$. Each factor $\langle m|v\rangle$ or $\langle m|o\rangle$ has size $\sqrt{2/6}$, and all pairs share the phase $\eta_x=e^{-4\pi ix/3}$. So $\langle y_1|vv\rangle=\eta_x/3$, $\langle y_2|vo\rangle=\langle y_2|ov\rangle=\frac12\cdot2\cdot\eta_x/3$, and $\langle y_2|\phi\rangle=\langle y_1|w\rangle=0$. The bracket annihilates $y_1$. On $y_2$, the term with $C=D-P_o$ in the second slot sees only the empty--occupied half, of squared norm $\frac12$, on which $P_o$ in the first slot gives zero. It yields $\sum_x\langle P_v\otimes D\rangle-\sum_x|\langle y_2|vo\rangle|^2=2\cdot\frac12-\frac69=\frac13$, and the mirror term yields the same. Then
\begin{align}
\tilde P_{11}&=\tfrac12s^2\cdot\tfrac69=\tfrac{s^2}3,\qquad
\tilde P_{22}=\tfrac14s^2\cdot\tfrac23=\tfrac{s^2}6,\\
\tilde P_{12}&=-\tfrac18s(c-s)\cdot6\cdot\tfrac13\cdot\tfrac23=-\tfrac16s(c-s).
\end{align}
The determinant is $s^2[2s^2-(c-s)^2]/36$. It is negative when $\sqrt2s<c-s$, that is $\tan\theta<\sqrt2-1=\tan(\pi/8)$, or $\bar U<4V$. For IB this reads $U<\frac{16}{3}\cdot\frac{27}{19}t=\frac{144}{19}t=7.578947\,t$. At small $U$ the diagonal is of order $\theta^2$ and the coupling of order $\theta$, so the lower eigenvalue is $-\theta/6$ with $\theta\approx\bar U/8V$, giving $-19U/1728t=-0.010995\,U/t$. The full matrix gives $-0.010983$ for this slope at $U/t=0.01$. The block condition is sufficient, not necessary: the lowest eigenvalue of the full $\tilde P$ stays negative beyond the threshold, with $-0.021170$ at $U/t=8$ and $-0.003749$ at $U/t=32$.

This algebra depends on the bath type only through $\theta$. For NIB at $U/t=4$, $\bar U=2t<4V$, so its $\tilde P$ is also indefinite although its energy is above $E_0$. An energy above the exact one does not show representability.

\subsection*{Your numbers}

With the chosen inputs $t=0.1$, $U=0.4$ hartree, $V=0.133333$, $U_b=0.162963$, $\epsilon_b=0.118519$ and $\bar U=0.703704\times0.4=0.281481$ hartree. Then $R=\sqrt{0.281481^2/4+4\times0.133333^2}=0.301528$ hartree, $\gamma_{fb}=0.133333/0.301528=0.44219$ and $d=\frac14(1-0.281481/0.603056)=0.133310$. Per site,
\begin{align}
e_{\rm IB}&=-2(0.133333)(0.442192)+0.4(0.133310)\nonumber\\
&=-0.117918+0.053324=-0.064594,\\
e_{\rm NIB}&=-0.124844+0.064888=-0.059956,\\
e_0&=-0.105571+0.044426=-0.061145 .
\end{align}
The totals are $-0.387563$, $-0.359737$ and $-0.366871$ hartree, so IB is $0.020692$ hartree below the exact value and NIB is $0.007133$ above. The variational number is $-0.200000+0.266667-0.301528=-0.234861$ hartree, far above. With $c=0.970666$ and $s=0.240432$ the occupations are $0.942192$ and $0.057808$, and the $(0,1)$ contraction defect is $0.057808\times\frac23=0.03854$. The block has diagonal $0.019269$, $0.009635$, off-diagonal $-0.029262$, determinant $-6.71\times10^{-4}$ and lower eigenvalue $-0.015204$; the full $\tilde P$ reaches $-0.023202$.

The simple checks do not expose the failure: the solver is exact, $U=0$ is exact, and $N$, $\operatorname{Tr}\tilde P$ and the occupations all take allowed values. The bound holds when the stitched matrices are representable, as when fragment plus interacting bath span the whole system, so that at $\mu=0$ every cluster state is the exact ground state. Otherwise a lower DMET energy is no reason to prefer one bath, fragment size or spin-symmetry solution over another.

The numerical check below builds the bath, core, projected integrals and fitted $\mu$ numerically, expands the six IB cluster states in the 400-determinant space, and stitches their density matrices by the democratic rule. It compares the energies, $\tilde\gamma$, the contraction defect, the $2\times2$ block and its threshold with the closed forms. It tests the weak-coupling coefficients by finite differences and the strong-coupling ones at $U/t=500$, where $eU/t^2$ is $-2.86847$ (exact), $-2.92528$ (IB) and $-0.00162$ (NIB). For NIB it tests $\mu$ and the energies only.

\section*{Numbers as computed}
\begin{verbatim}
inputs: L = 6, N = 6, t = 0.1 Ha, U = 0.4 Ha, U/t = 4.0
D row 0 (per spin): [ 0.5       0.333333  0.       -0.166667  0.        0.333333]
bath coefficients: [ 0.        0.666667  0.       -0.333333  0.        0.666667]
V = 0.133333 Ha, U_b = 0.162963 Ha, eps_b = 0.118519 Ha
mu IB = 0.000000 Ha, mu NIB = 0.200000 Ha
IB: alpha = 0.703704, Ubar = 0.281481 Ha, R = 0.301528 Ha
IB: theta = 0.242811 rad, c = 0.970666, s = 0.240432, tan = 0.247698
IB: gamma_fb = 0.442192, d = 0.133310
IB per site: kinetic = -0.117918, Ud = 0.053324, e = -0.064594 Ha
NIB: Ubar = 0.200000 Ha, R = 0.284800 Ha, d = 0.162219
NIB per site: kinetic = -0.124844, Ud = 0.064888, e = -0.059956 Ha
FCI per site: kinetic = -0.105571, Ud = 0.044426, e = -0.061145 Ha
FCI d = 0.111066
totals: FCI = -0.366871, IB = -0.387563, NIB = -0.359737 Ha
IB - FCI = -0.020692 Ha, NIB - FCI = 0.007133 Ha
E_HF = -0.200000 Ha, <Psi_x|H|Psi_x> = -0.234861 Ha
1-RDM eigenvalues: 0.057808 (x3), 0.942192 (x3)
Tr P = 9.000000, contraction defect (0,1) = 0.038538
2x2 block: 0.019269, -0.029262, 0.009635
block det = -6.7061e-04, lowest block eigenvalue = -0.015204
lowest eigenvalue of full P = -0.023202
particle-hole sum = 29/8 /t
coef of -U^2/t: exact 0.016782, NIB 0.017578, IB 0.021380
lambda_min/(U/t): at U/t=0.01 -0.010983, limit -0.010995
Heisenberg ring E0 = -2.802776 J
coef of t^2/U: exact -2.868517, IB -2.925208, NIB 0
eU/t^2 at U/t=500: FCI -2.86847, IB -2.92528, NIB -0.00162
block det changes sign at U/t = 7.578947 (144/19), tan = 0.414214
NIB crosses FCI at U/t = 2.5225
U/t  e_FCI  e_IB  e_NIB (Ha per site)  lambda_min(P)
 0.5 -0.121253 -0.121367 -0.121272 -0.005172
 1.0 -0.110019 -0.110458 -0.110085 -0.009668
 2.0 -0.090158 -0.091678 -0.090264 -0.016596
 4.0 -0.061145 -0.064594 -0.059956 -0.023202
 8.0 -0.034136 -0.036890 -0.026667 -0.021170
16.0 -0.017673 -0.018573 -0.006780 -0.010948
32.0 -0.008930 -0.009193 -0.001110 -0.003749
\end{verbatim}
